# Zeeman splitting and Landau renormalization in superconducting aluminum films

**Q.** I apply a parallel field to a thin aluminum film and extract its spin splitting by tunnelling. Deep in the superconducting state I infer one effective field; close to the normal state I infer a smaller one. The applied field is the same. What else acts on the spins?

**A.** The other electrons' spin polarization. Let \(B\) be the applied field and \(h=\mu_BB\) the bare half-splitting, with \(g=2\). "Up" means magnetic moment along the field. Let \(N_0\) be the quasiparticle density of states per spin, and measure the polarization as an energy,

\[
P=\frac{n_\uparrow-n_\downarrow}{2N_0}.
\]

Landau's theory adds an interaction energy quadratic in this polarization, \(U=N_0FP^2\), where \(F\) is the isotropic antisymmetric Landau parameter. Adding a quasiparticle of spin \(\sigma=\pm1\) changes \(P\) by \(\sigma/(2N_0)\), so its energy shifts by

\[
\frac{\partial U}{\partial n_\sigma}=2N_0FP\,\frac{\sigma}{2N_0}=\sigma FP .
\]

With \(\xi\) the energy from the Fermi level without field, the total is \(\xi-\sigma h+\sigma FP=\xi-\sigma h_{\rm eff}\), where

\[
h_{\rm eff}=h-FP,\qquad B_{\rm eff}=h_{\rm eff}/\mu_B .
\]

I treat \(F\) as static and keep only this spin channel. Within this mean-field model, \(F\) acts on the splitting through the product \(FP\).

**Q.** What does this give in the normal state?

**A.** For a constant density of states the two spin populations are shifted by \(\pm h_{\rm eff}\). Hence \(n_\uparrow-n_\downarrow=2N_0h_{\rm eff}\), or \(P=h_{\rm eff}\). Substitution gives \(h_{\rm eff}=h-Fh_{\rm eff}\), and therefore

\[
h_{\rm eff}=\frac{h}{1+F}\qquad\text{(normal state)}.
\]

Stability requires \(F>-1\). Positive \(F\) reduces the splitting; negative \(F\) would enlarge it.

**Q.** Coulomb exchange favours aligned spins. Should \(F\) not be negative?

**A.** Exchange alone pushes it that way, but here \(N_0\) includes the phonon mass enhancement. The magnetization is \(\mu_B(n_\uparrow-n_\downarrow)=2N_0\mu_Bh/(1+F)\). Divide the resulting susceptibility \(\chi\) by its band value \(\chi_b\), which has density of states \(N_b\) and no interaction:

\[
\frac{\chi}{\chi_b}=\frac{N_0/N_b}{1+F}
\quad\Longrightarrow\quad
1+F=\frac{N_0/N_b}{\chi/\chi_b}.
\]

So \(F\) is positive when the mass enhancement exceeds the susceptibility enhancement. I shall use \(F=0.2\) as an example; for a real film it has to be fitted.

**Q.** Why does superconductivity change the answer?

**A.** It changes \(P\). Singlet pairing joins time-reversed states of opposite spin. Each pair of states can be in its ground configuration or its doubly excited one, both with zero spin, or hold one excitation of spin up or down. The spin is thus carried by the excitations, whose energies are \(E\mp h_{\rm eff}\), with \(E=\sqrt{\xi^2+\Delta^2}\) and gap \(\Delta\). With the Fermi function \(f\),

\[
n_\uparrow-n_\downarrow
=N_0\int_{-\infty}^{\infty}d\xi\,[f(E-h_{\rm eff})-f(E+h_{\rm eff})].
\]

The integrand is even in \(\xi\), so dividing by \(2N_0\) gives

\[
P=\int_0^\infty d\xi\,[f(E-h_{\rm eff})-f(E+h_{\rm eff})].
\]

At zero temperature the second term vanishes, and the first is one only where \(E<h_{\rm eff}\). If \(h_{\rm eff}<\Delta\) there are no such states: \(P=0\) and \(h_{\rm eff}=h\). The low-temperature superconductor shows the bare splitting; the normal metal shows the renormalized one.

For a weak field at finite temperature, expand the difference of Fermi functions as \(-2h_{\rm eff}f'(E)\):

\[
P=Yh_{\rm eff},\quad
Y=2\int_0^\infty d\xi\,[-f'(E)],\quad
h_{\rm eff}=\frac{h}{1+FY}.
\]

The Yosida function \(Y\) goes from zero at low temperature to one when the gap closes. Renormalization follows the polarizability of the excitations.

**Q.** Could a better treatment of the interactions restore the renormalization at zero temperature?

**A.** Not while spin along the field is conserved and the ground state remains a singlet. Write the Hamiltonian as \(\mathcal H_0-2hS_z\), with \([\mathcal H_0,S_z]=0\), time-reversal symmetric \(\mathcal H_0\), and \(S_z\) in units of \(\hbar\). The singlet has \(S_z=0\), so its energy does not move. An added excitation with \(S_z=\pm\tfrac12\) has two states, degenerate at \(h=0\) by time reversal, which move by \(\mp h\). Their separation is \(2h\), whatever the interactions in \(\mathcal H_0\).

A small interacting system shows the role of the conservation law. Take a four-site open Hubbard chain with on-site attraction four times the hopping, and \(h\) equal to 0.02 of the hopping. Diagonalize it with four electrons, then add a fifth. The splitting divided by \(2h\) is 1.000000. With an added spin-orbit hopping of half the ordinary hopping, its spin axis perpendicular to the field, the ratio falls to 0.541. This is an illustration of broken spin conservation, not a model of aluminum.

**Q.** How do I find the splitting between the two limits?

**A.** Solve for the gap as well. For pairing strength \(V\) and cutoff \(\omega_c\) (an energy), the gap equation is

\[
\frac1{N_0V}=\int_0^{\omega_c}\!\frac{d\xi}{E}
[1-f(E-h_{\rm eff})-f(E+h_{\rm eff})].
\]

At zero temperature and field the gap is \(\Delta_0\), and the left side equals \(\ln(2\omega_c/\Delta_0)\) for \(\omega_c\gg\Delta_0\). The first term on the right is \(\ln(2\omega_c/\Delta)\). Subtracting removes the cutoff:

\[
\ln\frac{\Delta_0}{\Delta}
=\int_0^\infty\frac{d\xi}{E}
[f(E-h_{\rm eff})+f(E+h_{\rm eff})].
\]

This equation and \(h_{\rm eff}=h-FP\) must hold together. I solve them numerically for a zero-field transition temperature \(T_{c0}=2.5\) K and \(B=3\) T. The weak-coupling relation \(\Delta_0=\pi e^{-\gamma}k_BT_{c0}\), with Euler's constant \(\gamma\), gives 0.380 meV. The bare half-splitting is \(h=3\times0.057884=0.17365\) meV.

| \(T\) (K) | \(\Delta\) (meV) | \(P\) (meV) | \(B_{\rm eff}\) (T) |
|---|---|---|---|
| 0.3 | 0.380 | 0.00004 | 3.000 |
| 0.8 | 0.369 | 0.0116 | 2.960 |
| 1.2 | 0.338 | 0.0413 | 2.857 |
| 1.6 | 0.283 | 0.0808 | 2.721 |
| 2.0 | 0.183 | 0.1219 | 2.579 |

At 1.6 K, for example,

\[
h_{\rm eff}=0.17365-0.2\times0.0808=0.1575\ {\rm meV}.
\]

The full splitting is 0.315 meV, against 0.347 meV at 0.3 K. The normal-state value is \(2h/(1+F)=0.289\) meV, equivalent to \(3/1.2=2.50\) T.

**Q.** Does the effective field jump when the film becomes normal?

**A.** Not at 3 T in this model. At each temperature in the table, a numerical scan in \(\Delta\) finds one nonzero gap solution, and the gap shrinks continuously towards the transition. There \(P\to h_{\rm eff}\), so the splitting joins \(h/(1+F)\).

To locate the transition, set \(\Delta\to0\) in the gap equation and use \(1-2f(x)=\tanh(x/2k_BT)\). Equate its right side to the zero-field integral at \(T_{c0}\), \(\int_0^{\omega_c}d\xi\,\tanh(\xi/2k_BT_{c0})/\xi\). Rescaling \(\xi\) shows that the same integral at \(T\) is larger by \(\ln(T_{c0}/T)\). Hence

\[
\ln\frac{T_{c0}}T=\int_0^\infty\frac{d\xi}{\xi}
\left[\tanh\frac{\xi}{2k_BT}
-\frac12\sum_{\sigma=\pm1}\tanh\frac{\xi+\sigma h_{\rm eff}}{2k_BT}\right].
\]

With \(h_{\rm eff}=h/(1+F)\), the solution is 2.23 K.

**Q.** And if I stay cold and raise the field?

**A.** Then there is a jump, for a uniform gap and without depairing or spin-orbit scattering. Compare the zero-temperature energies. Polarizing a normal metal moves electrons from the down to the up Fermi sea, at kinetic cost \(\int_0^P2\epsilon N_0\,d\epsilon=N_0P^2\). Its energy is

\[
\Omega_n=N_0[(1+F)P^2-2hP].
\]

Minimization gives \(P=h/(1+F)\) and \(\Omega_n=-N_0h^2/(1+F)\). The unpolarized superconductor has

\[
\Omega_s=\frac{\Delta^2}{V}-2N_0\int_0^{\omega_c}(E-\xi)\,d\xi .
\]

For a large cutoff the integral is \(\tfrac12\Delta^2[\ln(2\omega_c/\Delta)+\tfrac12]\), while \(1/V=N_0\ln(2\omega_c/\Delta_0)\). Thus

\[
\Omega_s=N_0\Delta^2\left[\ln\frac{\Delta}{\Delta_0}-\frac12\right],
\]

which has its minimum \(-N_0\Delta_0^2/2\) at \(\Delta=\Delta_0\). Equating the two energies,

\[
h_c=\Delta_0\sqrt{\frac{1+F}{2}} .
\]

This requires \(h_c<\Delta_0\), hence \(F<1\); otherwise excitations enter first. Here \(h_c=0.380\sqrt{0.6}=0.294\) meV, or 5.09 T. With \(F=0\) and the same gap it would be 4.64 T: positive \(F\) lowers the normal metal's gain from polarizing. At the transition the effective field drops from 5.09 T to \(5.09/1.2=4.24\) T.

**Q.** My film also has orbital currents. Could they imitate this reduction?

**A.** They weaken pairing without distinguishing the spins. For a uniform gap in a diffusive film of thickness \(d\), take the vector potential \(A=By\), with \(y\) measured from the midplane. The depairing energy is

\[
\alpha=\frac{\hbar D}{2}\left\langle\left(\frac{2eA}{\hbar}\right)^2\right\rangle
=\frac{De^2B^2d^2}{6\hbar},
\]

because \(\langle y^2\rangle=d^2/12\). Here \(D\) is the diffusion constant. For \(d=3\) nm and \(D=5\) cm²/s, \(\alpha=0.0103\) meV at 3 T, or 2.7% of \(\Delta_0\).

The diffusive pairing angle \(\theta_\sigma\) at imaginary frequency \(\omega\), in energy units, obeys the Usadel equation

\[
\begin{aligned}
&(\omega-i\sigma h_{\rm eff})\sin\theta_\sigma-\Delta\cos\theta_\sigma\\
&\quad+\alpha\sin\theta_\sigma\cos\theta_\sigma
+\frac b2\sin(\theta_\sigma-\theta_{-\sigma})=0,
\end{aligned}
\]

where \(b\) measures spin-orbit relaxation of triplet pairs. If \(b=0\), the field merely shifts each spin's spectrum by \(\mp h_{\rm eff}\). Depairing rounds both peaks alike and leaves their separation at \(2h_{\rm eff}\). While the shifted spectra remain gapped at zero energy, \(P\) stays zero at zero temperature.

The critical field does change. At \(h_{\rm eff}=0\) the \(\alpha\) term comes from an energy \(N_0\alpha\int_0^\infty d\omega\sin^2\theta\). To first order, insert \(\sin^2\theta=\Delta_0^2/(\omega^2+\Delta_0^2)\); the cost is \(\pi N_0\alpha\Delta_0/2\). The energy balance becomes

\[
\frac{h^2}{1+F}=\frac{\Delta_0^2}{2}-\frac{\pi}{2}\alpha\Delta_0 .
\]

Since \(\alpha\propto B^2\), this lowers the estimated critical field from 5.09 to 4.56 T.

**Q.** What about spin-orbit scattering?

**A.** That can imitate part of the effect, because spin is no longer conserved. I take \(b=0.1\Delta_0\), a rough choice, hold \(\Delta\) at \(\Delta_0\), keep the depairing \(\alpha\) found above, and solve the Usadel equation by iteration at 3 T. The polarization follows from \(P=h_{\rm eff}+\int_0^\infty d\omega\,{\rm Im}\cos\theta_\uparrow\). At zero temperature \(P/h_{\rm eff}=0.085\), which lowers the effective field to 2.95 T.

Continuing to real energies gives a density-of-states peak for each spin. The two peaks are separated by 0.97 of \(2h_{\rm eff}\), so reading a field directly from these spin-resolved peaks would give about \(0.97\times2.95\approx2.86\) T. This shift has to be fitted before the remainder is assigned to \(F\).

**Q.** How far can I trust these numbers for a real film?

**A.** They describe a film of a few nanometres, whose transition temperature can lie well above that of bulk aluminum; \(F\), \(D\) and \(b\) are example values, to be determined for each film. Orbital depairing lowers the estimated critical field by about 10%, while spin-orbit scattering raises it, because the superconductor can then polarize; with both, the zero-temperature energy balance gives about 4.8 T. Spin-orbit scattering moves the apparent cold splitting by about 5%, against the 17% reduction from the bare to the normal-state value that \(F=0.2\) gives. Depairing and spin-orbit scattering together lower the zero-temperature pairing amplitude \(\Delta\) by about 3% in a first-order estimate; the edge of the excitation spectrum falls by more, because depairing places it below \(\Delta\). The table omits both effects. Including them lowers \(B_{\rm eff}\) by 0.03 to 0.05 T, the gap at 2.0 K from 0.183 to 0.145 meV, and the transition at 3 T from 2.23 to 2.14 K. The gap is about 1% of the Debye energy, which supports a static \(F\) but does not prove its accuracy.

Temperature limits the reading more severely. A normal-metal probe smears the spectrum with the kernel \(-f'\propto{\rm sech}^2(x/2k_BT)\), whose full width at half maximum is \(4\ln(1+\sqrt2)\,k_BT\). At 0.3 K this is 0.091 meV, well below the splitting. Even so, the probe sees the sum of both spins: the conductance maxima read 2.99 T in the model of the table and 2.81 T with depairing and spin-orbit scattering. By 0.8 K the two maxima have already merged into one. At 1.6 K it is 0.486 meV, larger than the 0.315 meV splitting. The warm values then have to come from a fit to the whole conductance curve, with thermal smearing and spin-orbit scattering included, rather than from the distance between two visible peaks.
